# Sorted Switching Times Do Not Reveal Separate Pathway Lifetimes: test program

```python
# RESULT UNDER TEST: a state with two constant-rate exits k1 and k2 has, after
# sorting events by exit, the SAME waiting-time density K*exp(-K*t), K = k1+k2,
# in both groups. Separate rates follow from counts / total waiting time.
# Symbols: p1, p2 exit fractions; E1, E2 barriers at the working field (eV);
# nu attempt frequency (1/s); kT thermal energy (eV); times in s.
# Example: intermediate level of an HfO2 resistive cell, rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import ks_2samp

rng = np.random.default_rng(20417)
kB = const.k / const.e
temperature = 300.0
kT = kB * temperature
nu = 1.0e13
field = 1.0                 # MV/cm
saddle_distance = 0.15      # nm, from site to barrier top
charge_number = 2
zero_field_1, zero_field_2 = 0.80, 0.78
shift = charge_number * saddle_distance * field * 0.1   # 1 MV/cm = 0.1 V/nm
E1, E2 = zero_field_1 - shift, zero_field_2 + shift


def rate(barrier, temp=temperature):
    return nu * np.exp(-barrier / (kB * temp))


k1, k2 = rate(E1), rate(E2)
K = k1 + k2
p1, p2 = k1 / K, k2 / K


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Independent latent clocks: the earlier one is the observed event.
runs, events = 2000, 1000
clock1 = rng.exponential(1 / k1, (runs, events))
clock2 = rng.exponential(1 / k2, (runs, events))
wait = np.minimum(clock1, clock2)
is1 = clock1 < clock2
assert abs(is1.mean() - p1) < 5 * np.sqrt(p1 * p2 / wait.size)
for group in (wait[is1], wait[~is1]):
    assert abs(group.mean() * K - 1) < 5 / np.sqrt(group.size)
part, part1 = wait[:200].ravel(), is1[:200].ravel()
ks_p = ks_2samp(part[part1], part[~part1]).pvalue
assert ks_p > 1e-3

# Slow-channel tail by nested quadrature over the two clocks.


def fast_clock_later(s):
    return quad(lambda u: k1 * np.exp(-k1 * u), s, s + 40)[0]


def slow_wins_after(t):
    return quad(lambda s: k2 * np.exp(-k2 * s) * fast_clock_later(s), t, 30)[0]


tail = slow_wins_after(1.0) / slow_wins_after(0.0)
assert abs(tail - np.exp(-K)) < 1e-6

# Estimation from complete waits, and its scatter over repeated runs.
total = wait.sum(axis=1)
estimate1 = is1.sum(axis=1) / total
estimate2 = (~is1).sum(axis=1) / total
for estimate, k, p in ((estimate1, k1, p1), (estimate2, k2, p2)):
    assert abs(estimate.mean() / k - 1) < 0.01
    assert abs(estimate.std() / (k / np.sqrt(events * p)) - 1) < 0.08

# Finite observation window: unfinished waits still count as exposure.
window = 1.0
seen = wait < window
exposure = np.minimum(wait, window).sum()
window_mean = 1 / K - window / np.expm1(K * window)
window1, window2 = wait[seen & is1].mean(), wait[seen & ~is1].mean()
assert abs(window1 / window_mean - 1) < 0.01
assert abs(window2 / window_mean - 1) < 0.01
window_k1 = (seen & is1).sum() / exposure
window_k2 = (seen & ~is1).sum() / exposure
assert abs(window_k1 / k1 - 1) < 0.01 and abs(window_k2 / k2 - 1) < 0.01

# Contrast: two kinds of cell, each with only one exit.
kind1 = rng.random(wait.shape) < p1
mixture = np.where(kind1, clock1, clock2)
mix_cv2 = 2 * (p1 / k1**2 + p2 / k2**2) / (p1 / k1 + p2 / k2)**2 - 1
assert abs(mixture.mean() * K / 2 - 1) < 0.01
assert abs(mixture.var() / mixture.mean()**2 / mix_cv2 - 1) < 0.03
competition_cv2 = wait.var() / wait.mean()**2
assert abs(competition_cv2 - 1) < 0.01


# Sorted mean from the clock definition, for general hazards.
def sorted_mean(hazard, survival):
    top = quad(lambda t: t * hazard(t) * survival(t), 0, 40, limit=200)[0]
    return top / quad(lambda t: hazard(t) * survival(t), 0, 40, limit=200)[0]


# Apparent activation energy at fixed field, by finite difference.
apparent = p1 * E1 + p2 * E2
log_times, betas = [], []
for temp in (299.5, 300.5):
    a, b = rate(E1, temp), rate(E2, temp)
    log_times.append([np.log(sorted_mean(lambda t, c=c: c,
                      lambda t: np.exp(-a * t) * np.exp(-b * t)))
                      for c in (a, b)])
    betas.append(1 / (kB * temp))
slopes = (np.array(log_times[0]) - log_times[1]) / (betas[0] - betas[1])
assert np.all(abs(slopes - apparent) < 1e-4)
misread_barrier = kT * np.log(nu * wait[~is1].mean())
assert abs(E2 - misread_barrier - kT * np.log(K / k2)) < 5e-4

# Drifting hazards multiplied by (1 + t/s): common drift, then channel 2 only.
late1 = np.sqrt(1 + 2 * clock1) - 1
late2 = np.sqrt(1 + 2 * clock2) - 1
common = np.minimum(late1, late2)
common1 = common[late1 < late2].mean()
common2 = common[late1 >= late2].mean()
assert abs(common1 / common2 - 1) < 0.01
common_cv2 = common.var() / common.mean()**2
assert common_cv2 < 0.95
single = np.minimum(clock1, late2)
single1 = single[clock1 < late2].mean()
single2 = single[clock1 >= late2].mean()


def drift_survival(t):
    return np.exp(-k1 * t - k2 * (t + t * t / 2))


assert abs(single1 / sorted_mean(lambda t: k1, drift_survival) - 1) < 0.01
assert abs(single2 / sorted_mean(lambda t: k2 * (1 + t), drift_survival) - 1) < 0.01
assert single2 / single1 > 1.05

# Diffusive hopping in a well with two unequal barriers (energies in kT).
well_right = 12.0
well_left = well_right + (E2 - E1) / kT
x = np.linspace(-1, 1, 121)
energy = np.where(x < 0, well_left, well_right) * (1 - np.cos(np.pi * x)) / 2
step = np.diff(energy)


def well(left_open):
    left, right, start = np.zeros(x.size), np.zeros(x.size), np.zeros(x.size)
    left[0], right[-1], start[x.size // 2] = float(left_open), 1.0, 1.0
    G = np.diag(np.exp(-step / 2), -1) + np.diag(np.exp(step / 2), 1)
    G -= np.diag(G.sum(axis=0) + left + right)
    first = np.linalg.solve(-G, start)
    second = np.linalg.solve(-G, first)
    ones = np.ones(x.size - 1)
    symmetric = np.diag(np.diag(G)) + np.diag(ones, 1) + np.diag(ones, -1)
    slow = -np.linalg.eigvalsh(symmetric)[-1]
    return left @ first, right @ first, left @ second, right @ second, first.sum(), slow


pL, pR, mL, mR, both_open, slow_rate = well(True)
left_scaled, right_scaled = slow_rate * mL / pL, slow_rate * mR / pR
closed_ratio = well(False)[4] / both_open
assert abs(left_scaled - 1) < 0.01 and abs(right_scaled - 1) < 0.01
assert abs(closed_ratio * pR - 1) < 0.01

# Neglected effects. Barrier spread between pooled cells (independent normal).
spread = 0.03
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
r1 = k1 * np.exp(-spread * nodes / kT)[:, None]
r2 = k2 * np.exp(-spread * nodes / kT)[None, :]
W2 = np.outer(weights, weights)
spread1 = (W2 * r1 / (r1 + r2)**2).sum() / (W2 * r1 / (r1 + r2)).sum()
spread2 = (W2 * r2 / (r1 + r2)**2).sum() / (W2 * r2 / (r1 + r2)).sum()
s1 = clock1 * np.exp(spread * rng.standard_normal(wait.shape) / kT)
s2 = clock2 * np.exp(spread * rng.standard_normal(wait.shape) / kT)
assert abs(s1[s1 < s2].mean() / spread1 - 1) < 0.03
assert abs(s2[s2 <= s1].mean() / spread2 - 1) < 0.03

permittivity = 20.0
local_factor = (permittivity + 2) / 3
local_gain = np.exp((local_factor - 1) * shift / kT)
thickness, current, thermal_resistance = 5.0, 1e-6, 1e6
voltage = field * 0.1 * thickness
heating = voltage * current * thermal_resistance
hot_K = rate(E1, temperature + heating) + rate(E2, temperature + heating)
quantum = const.h * nu / const.e
wigner = (quantum / kT)**2 / 24
crossover = quantum / (2 * np.pi * kB)
dead_time, return_barrier, breakdown = 1e-3, 0.90, 4.0
use_temp = 358.0
use1, use2 = rate(E1, use_temp), rate(E2, use_temp)

print(f"T {temperature:g} K; nu {nu:.0e} 1/s; field {field:g} MV/cm")
print(f"charge {charge_number} e; site to saddle {saddle_distance:g} nm")
print(f"zero-field barriers 1, 2: {zero_field_1:.2f}, {zero_field_2:.2f} eV")
print(f"field shift {shift:.3f} eV; kT {kT:.5f} eV")
print(f"working barriers E1, E2: {E1:.3f}, {E2:.3f} eV")
print(f"rates k1, k2, K: {k1:.4f}, {k2:.4f}, {K:.4f} 1/s")
print(f"exit fractions p1, p2: {p1:.4f}, {p2:.4f}")
print(f"separate lifetimes 1/k1, 1/k2: {1/k1:.4f}, {1/k2:.4f} s")
show("common sorted mean 1/K", 1 / K, "s")
show("factor by which slow lifetime is misread", K / k2)
print(f"simulated events, all runs: {wait.size}")
print(f"sorted means, all runs: {wait[is1].mean():.4f}, {wait[~is1].mean():.4f} s")
show("two-sample KS p-value (first 200 runs)", ks_p)
show("slow-channel sorted survival at 1 s, quadrature", tail)
print(f"one run: N1 {is1[0].sum()}, N2 {(~is1[0]).sum()}, total {total[0]:.2f} s")
print(f"one run sorted means: {wait[0][is1[0]].mean():.4f}, {wait[0][~is1[0]].mean():.4f} s")
print(f"one run estimates k1, k2: {estimate1[0]:.4f}, {estimate2[0]:.4f} 1/s")
print(f"expected std errors: {k1/np.sqrt(events*p1):.4f}, {k2/np.sqrt(events*p2):.4f} 1/s")
print(f"scatter over runs: {estimate1.std():.4f}, {estimate2.std():.4f} 1/s")
print(f"window {window:g} s sorted means: {window1:.4f}, {window2:.4f} s")
show("window mean, formula", window_mean, "s")
print(f"window estimates k1, k2: {window_k1:.4f}, {window_k2:.4f} 1/s")
show("two-kind mixture pooled mean", mixture.mean(), "s")
print(f"squared CV: mixture {mix_cv2:.3f}, competition {competition_cv2:.3f}")
show("apparent activation energy, formula", apparent, "eV")
print(f"from sorted times 1, 2: {slopes[0]:.4f}, {slopes[1]:.4f} eV")
show("barrier 2 misread from sorted mean", misread_barrier, "eV")
show("barrier error kT ln(K/k2)", kT * np.log(K / k2), "eV")
print(f"common drift sorted means: {common1:.4f}, {common2:.4f} s")
show("common drift pooled squared CV", common_cv2)
print(f"channel-2 drift sorted means: {single1:.4f}, {single2:.4f} s")
print(f"well barriers left, right: {well_left:.3f}, {well_right:.3f} kT")
print(f"well exit fractions left, right: {pL:.4f}, {pR:.4f}")
print(f"well sorted mean x slow rate: {left_scaled:.5f}, {right_scaled:.5f}")
print(f"left exit closed, lifetime ratio: {closed_ratio:.4f}; 1/pR {1/pR:.4f}")
print(f"barrier spread {spread:g} eV, sorted means: {spread1:.4f}, {spread2:.4f} s")
print(f"relative permittivity {permittivity:g}; Lorentz factor {local_factor:.2f}")
show("Lorentz field: k1 up and k2 down by factor", local_gain)
print(f"film {thickness:g} nm; voltage {voltage:g} V; current {current*1e6:g} uA")
print(f"thermal resistance {thermal_resistance:.0e} K/W; heating {heating:.2f} K")
show("heating raises K by", 100 * (hot_K / K - 1), "%", 3)
show("tunnelling (Wigner) raises rates by", 100 * wigner, "%", 3)
show("tunnelling crossover temperature", crossover, "K", 3)
print(f"read dead time {dead_time*1e3:g} ms; return barrier {return_barrier:.2f} eV")
show("events lost in dead time", -100 * np.expm1(-K * dead_time), "%", 3)
show("return chance within dead time", -np.expm1(-rate(return_barrier) * dead_time), "", 3)
print(f"rough breakdown field {breakdown:g} MV/cm; used fraction {field/breakdown:.2f}")
print(f"at {use_temp:g} K: k1 {use1:.1f}, k2 {use2:.1f} 1/s")
show("at that temperature 1/K", 1e3 / (use1 + use2), "ms")
show("events lost there", -100 * np.expm1(-(use1 + use2) * dead_time), "%", 3)
print("every check passed")
```

Output:

```
T 300 K; nu 1e+13 1/s; field 1 MV/cm
charge 2 e; site to saddle 0.15 nm
zero-field barriers 1, 2: 0.80, 0.78 eV
field shift 0.030 eV; kT 0.02585 eV
working barriers E1, E2: 0.770, 0.810 eV
rates k1, k2, K: 1.1603, 0.2469, 1.4072 1/s
exit fractions p1, p2: 0.8245, 0.1755
separate lifetimes 1/k1, 1/k2: 0.8618, 4.0495 s
common sorted mean 1/K: 0.7106 s
factor by which slow lifetime is misread: 5.699
simulated events, all runs: 2000000
sorted means, all runs: 0.7102, 0.7111 s
two-sample KS p-value (first 200 runs): 0.07483
slow-channel sorted survival at 1 s, quadrature: 0.2448
one run: N1 825, N2 175, total 742.64 s
one run sorted means: 0.7478, 0.7182 s
one run estimates k1, k2: 1.1109, 0.2356 1/s
expected std errors: 0.0404, 0.0186 1/s
scatter over runs: 0.0410, 0.0189 1/s
window 1 s sorted means: 0.3862, 0.3856 s
window mean, formula: 0.3864 s
window estimates k1, k2: 1.1618, 0.2470 1/s
two-kind mixture pooled mean: 1.421 s
squared CV: mixture 2.456, competition 1.002
apparent activation energy, formula: 0.777 eV
from sorted times 1, 2: 0.7770, 0.7770 eV
barrier 2 misread from sorted mean: 0.765 eV
barrier error kT ln(K/k2): 0.04499 eV
common drift sorted means: 0.5026, 0.5029 s
common drift pooled squared CV: 0.6439
channel-2 drift sorted means: 0.5942, 0.7875 s
well barriers left, right: 13.547, 12.000 kT
well exit fractions left, right: 0.1840, 0.8160
well sorted mean x slow rate: 1.00001, 1.00001
left exit closed, lifetime ratio: 1.2255; 1/pR 1.2255
barrier spread 0.03 eV, sorted means: 0.8311, 1.1077 s
relative permittivity 20; Lorentz factor 7.33
Lorentz field: k1 up and k2 down by factor: 1555
film 5 nm; voltage 0.5 V; current 1 uA
thermal resistance 1e+06 K/W; heating 0.50 K
heating raises K by: 5.13 %
tunnelling (Wigner) raises rates by: 10.7 %
tunnelling crossover temperature: 76.4 K
read dead time 1 ms; return barrier 0.90 eV
events lost in dead time: 0.141 %
return chance within dead time: 7.6e-06
rough breakdown field 4 MV/cm; used fraction 0.25
at 358 K: k1 144.6, k2 39.6 1/s
at that temperature 1/K: 5.43 ms
events lost there: 16.8 %
every check passed
```
